# A Schottky-sized field slope does not prove electrode-limited current

Consider a model hafnia film, 1 µm thick, at 400 K and a mean field of 0.65 MV/cm. Raising the electron density at its cathode a hundredfold leaves its calculated drift current unchanged: the ratio of the two currents is 1.00. The electrode does not limit this current. Yet in the film's neutral bulk, between 0.5 and 0.8 MV/cm, a plot of $\ln(J/F)$ against $\sqrt F$ has 1.00 times the slope expected of Schottky emission from an electrode. How can a bulk current carry the electrode's slope?

## The counter-example

### Two barriers in a field

Let $F$ be the magnitude of the field, $J$ the current density and $e$ the positive elementary charge. Energies, including $kT$, are in eV, so an electron moved a distance $x$ along the force gains $Fx$. Let $\varepsilon$ be the permittivity that screens the escaping electron. It is given its high-frequency value here, the usual assumption that the lattice does not follow the escape. Define
$$a=\frac{e}{4\pi\varepsilon}.$$

An electron at distance $x$ from a metal is attracted by its image. Its energy, measured from the band edge without image or field, is
$$U_S(x)=-\frac{a}{4x}-Fx .$$
The maximum satisfies $a/(4x^2)=F$, so $x=\tfrac12\sqrt{a/F}$. Each term then equals $-\tfrac12\sqrt{aF}$, and the barrier is lowered by
$$\beta_S\sqrt F=\sqrt{aF}.$$

An electron leaving a donor is attracted by a fixed positive charge:
$$U_{PF}(r)=-\frac{a}{r}-Fr .$$
Now $a/r^2=F$ and $r=\sqrt{a/F}$. Each term equals $-\sqrt{aF}$, so
$$\beta_{PF}\sqrt F=2\sqrt{aF},\qquad \beta_{PF}=2\beta_S .$$
The image recedes as the electron leaves, while the donor stays put; this is the origin of the factor two. For a relative permittivity of 4 and $F=0.65$ MV/cm the lowerings are 0.153 eV and 0.306 eV.

If the free-electron density were proportional to the donor emission rate, the bulk slope would be $\beta_{PF}/kT$, twice the Schottky value. The density need not follow that proportionality.

### Mass action

Let $N_D$ be the density of donors, $N_D^+$ the density of empty, positive ones, and $n$ the density of free electrons. In a steady state each donor captures as often as it emits. If donors exchange electrons with the band alone, then at every point
$$nN_D^+=K(N_D-N_D^+),$$
where $K$ is the emission rate divided by the capture coefficient.

Its zero-field value follows from equilibrium. With the Fermi level $E_F$ measured from the band edge, $n=N_c e^{E_F/kT}$. An occupied donor has two spin states, so the ratio of occupied to empty donors is $2e^{(E_F+E_D)/kT}$, where $E_D$ is the donor depth. Dividing $n$ by this ratio removes $E_F$. The field multiplies emission by $e^{\beta_{PF}\sqrt F/kT}$, and capture is assumed unaffected, so
$$K=\frac{N_c}{2}\exp\left[-\frac{E_D-\beta_{PF}\sqrt F}{kT}\right].$$

Suppose first that every electron missing from a donor is free. Then $N_D^+=n$, and for $n\ll N_D$
$$n^2=KN_D,\qquad n=\sqrt{KN_D}.$$
The square root halves the exponent. With drift current $J=en\mu F$ and a constant mobility $\mu$,
$$\frac{d\ln(J/F)}{d\sqrt F}=\frac{\beta_{PF}}{2kT}=\frac{\beta_S}{kT}.$$

### Why free electrons alone are not enough

The step $N_D^+=n$ assumes neutrality, which a thin insulator need not obey. By Gauss's law, a net charge density $eN$ throughout a film of thickness $L$ changes the field by $eNL/\varepsilon_s$, where $\varepsilon_s$ is the static permittivity. The density that changes it by $F$ is
$$N_F=\frac{\varepsilon_sF}{eL}.$$
If the charges present are much denser than $N_F$, even a small fractional imbalance would bend the field strongly, and the bulk is held near neutrality. If they are much sparser, nothing enforces neutrality.

Take $E_D=1.3$ eV and $N_D=10^{19}$ cm$^{-3}$. At 400 K, $kT=0.0345$ eV and, for a band mass equal to the electron mass, $N_c=3.86\times10^{19}$ cm$^{-3}$. At 0.65 MV/cm $K=5.77\times10^6$ cm$^{-3}$, hence
$$n=\sqrt{(10^{19})(5.77\times10^6)}=7.6\times10^{12}\ \text{cm}^{-3}.$$
For a static relative permittivity of 30 and $L=1$ µm, $N_F=1.08\times10^{17}$ cm$^{-3}$. The neutral solution fails its own condition by a factor of about 14,000.

The failure is general for good insulators. Multiplying $en>\varepsilon_sF/L$ by $\mu F$ gives $J>\varepsilon_s\mu F^2/L$, or
$$\frac{\varepsilon_sF}{J}<\frac{L}{\mu F}.$$
The left side is the time in which the leakage current carries the capacitor's charge; the right side is the transit time of a free electron. For $\mu=1$ cm²/Vs the latter is 0.15 ns here. A film neutralized by free electrons alone would be no capacitor.

### Traps that keep the square root

Add electron traps that are neutral when empty, with density $N_T$ and depth $E_T$. An electron leaving such a trap leaves no charge behind, so its barrier has no Coulomb lowering at leading order. The counting used for donors gives
$$\frac{n(N_T-n_t)}{n_t}=N_1,\qquad N_1=\frac{N_c}{2}e^{-E_T/kT},$$
and therefore
$$n_t=\frac{N_Tn}{n+N_1},$$
where $n_t$ is the trapped density. Neutrality is now $N_D^+=n+n_t\approx n_t$.

Choose $N_T=N_D$. Then
$$N_D-n_t=N_D\left(1-\frac{n}{n+N_1}\right)=\frac{N_DN_1}{n+N_1}.$$
Inserting both expressions in the donor balance gives
$$n\,\frac{N_Dn}{n+N_1}=K\,\frac{N_DN_1}{n+N_1}
\quad\Longrightarrow\quad n=\sqrt{KN_1}.$$
Only $K$ depends on the field, so the half exponent survives. The neutralizing charge is now large, although few electrons are free.

For $E_T=0.8$ eV, $N_1=1.61\times10^9$ cm$^{-3}$. At the middle field
$$n=\sqrt{(5.77\times10^6)(1.61\times10^9)}=9.6\times10^7\ \text{cm}^{-3},$$
$$n_t=\frac{(10^{19})(9.6\times10^7)}{1.61\times10^9+9.6\times10^7}=5.7\times10^{17}\ \text{cm}^{-3}.$$
This is five times $N_F$. The current density is
$$J=(1.60\times10^{-19}\,\text{C})(9.6\times10^7\,\text{cm}^{-3})(1\,\text{cm}^2/\text{Vs})(6.5\times10^5\,\text{V/cm})=1.0\times10^{-5}\ \text{A/cm}^2 .$$

### Does the cathode matter?

Five is not an overwhelming margin, so the field profile must be examined. Let $x$ run from cathode to anode. The field vector points towards the cathode, $E_x=-F$, and Gauss's law becomes
$$\varepsilon_s\frac{dF}{dx}=e(n+n_t-N_D^+),\qquad n=\frac{J}{e\mu F}.$$
Diffusion is neglected. At given $J$ there is a plateau field at which the bracket vanishes. Above it, $n$ and $n_t$ are smaller and $N_D^+$ is larger, so $F$ falls with $x$; below it, $F$ rises. The profile forgets its starting value.

It does so over a length found by linearizing. At low occupation $n_t\propto n\propto F^{-1}$, while $N_D^+\approx N_DK/n$ varies as $FK$. Since
$$\frac{d\ln K}{d\ln F}=\frac{\beta_{PF}\sqrt F}{2kT}=\frac{0.306}{2(0.0345)}=4.4,$$
the logarithmic derivatives of $n_t$ and $N_D^+$ are $-1$ and $5.4$. Their difference sets the decay rate of a small deviation:
$$\ell\approx\frac{\varepsilon_sF}{6.4\,en_t}=\frac{L}{6.4}\,\frac{N_F}{n_t}\approx30\ \text{nm}.$$

A film of 1 µm is much thicker than this. Solving the field equation at a mean field of 0.65 MV/cm with cathode densities of $10^{12}$ and $10^{14}$ cm$^{-3}$ gives equal currents, the fact quoted at the start. They are 1.14 times the neutral-bulk value, because the field starts near zero at the cathode and its plateau must exceed the mean. In the neutral law $d\ln J/d\ln F=1+4.4/2=3.2$, so an excess of 14% in current corresponds to a plateau about 4% above the mean. Diffusion near the cathode, neglected here, would raise the currents by a further 5 to 7% and make their ratio about 1.02, still a very weak dependence on the cathode.

The slope from the full profiles, taken between currents whose neutral fields are 0.5 and 0.8 MV/cm, is 0.96 of the Schottky value, or 0.95 with diffusion included. The cathode layer explains the sign of the difference: $N_F/n_t$ falls as the field rises, so the layer lowers the mean field more at the weak end, stretching the field axis.

### The same material at 10 nm

At 10 nm, $N_F=1.08\times10^{19}$ cm$^{-3}$, more than all the traps can hold. Suppose the mean field is again 0.65 MV/cm and the cathode density is $n_c=10^{12}$ cm$^{-3}$. This far exceeds $N_1$ and $K$, so traps and donors are practically full. The field then rises linearly by $eN_TL/\varepsilon_s=0.60$ MV/cm. Its mean is the cathode value plus half the rise, so
$$F(0)=0.65-0.30=0.35\ \text{MV/cm}.$$
The current is fixed at the cathode:
$$J=en_c\mu F(0)\approx0.056\ \text{A/cm}^2.$$
This is about 5600 times the neutral-bulk prediction, in agreement with the full drift profile; diffusion, neglected here, would raise the current by about 14%. Increasing $n_c$ a hundredfold multiplies the current by 99.8. The bulk law that holds at 1 µm says nothing useful about this thin film.

## The general statement

Let acceptors of density $N_A<N_D$ lie so deep that all are occupied, and write the total negative charge density, divided by $e$, as
$$M(n)=N_A+n+\frac{N_Tn}{n+N_1}.$$
Assume a steady, neutral bulk, one carrier type, a nondegenerate band, and field-independent mobility, capture and $N_1$. Then
$$\frac{d\ln(J/F)}{d\sqrt F}=2r\,\frac{\beta_S}{kT},\qquad
r=\frac{1}{1+\dfrac{nM'}{M}\dfrac{N_D}{N_D-M}},$$
where $M'=dM/dn$. The slope equals Schottky's when $r=1/2$. A measured slope of that size therefore cannot, by itself, establish electrode control.

### Proof

Neutrality requires $N_D^+=M$. The donor balance is then $nM=K(N_D-M)$, whose logarithm is
$$\ln K=\ln n+\ln M-\ln(N_D-M).$$
Differentiate with respect to $\ln n$, using $dM/d\ln n=nM'$:
$$\frac{d\ln K}{d\ln n}=1+\frac{nM'}{M}+\frac{nM'}{N_D-M}
=1+\frac{nM'}{M}\,\frac{N_D}{N_D-M}.$$
The last step puts the two fractions over a common denominator. The reciprocal is $r=d\ln n/d\ln K$. Since $J/F=e\mu n$ and $d\ln K/d\sqrt F=\beta_{PF}/kT=2\beta_S/kT$, the chain rule gives the stated slope. $\square$

For the trap term,
$$nM'=n+n_t\frac{N_1}{n+N_1}=n+n_t\left(1-\frac{n_t}{N_T}\right).$$

### Limits and the meaning of “uncompensated”

Without acceptors, and with few donors empty and few traps filled ($M\ll N_D$ and $n_t\ll N_T$), we have $nM'\approx M$ and $r\approx1/2$. Each electron released by a donor also adds a centre that can recapture electrons, and this feedback produces the square root.

If acceptors dominate, so that $n+n_t$ is much smaller than both $N_A$ and $N_D-N_A$, then $M\approx N_A$, and $nM'\le n+n_t$ is equally small. The number of empty donors is then pinned, the feedback disappears, and $r\to1$. The balance reduces to $n=K(N_D-N_A)/N_A$. With $N_A=5\times10^{18}$ cm$^{-3}$ in the example, the neutral-bulk slope is 1.97 times Schottky's, and the full profiles give 2.00.

With neither acceptors nor traps, $M=n$ and $r=(N_D-n)/(2N_D-n)$. When nearly all these donors are ionized, $n\to N_D$ and $r\to0$: no electrons remain for the field to release.

The crossover shows how clean an “uncompensated” film must be. At low occupation and with $n\ll n_t$, $nM'\approx n_t$ and
$$r=\frac{1}{1+n_t/(N_A+n_t)}=\frac{N_A+n_t}{N_A+2n_t}.$$
A slope midway between the two laws, 1.5 times Schottky's, means $r=3/4$. Cross-multiplication gives $4N_A+4n_t=3N_A+6n_t$, or $N_A=2n_t$. The acceptors also reduce $n_t$. Inserting $n=N_1n_t/N_T$ in the balance gives
$$n_t(n_t+N_A)=\frac{KN_DN_T}{N_1}\equiv n_0^2 ,$$
where $n_0$ is the low-occupation estimate of the trapped density without acceptors, slightly above the $5.7\times10^{17}$ cm$^{-3}$ found earlier. Hence $3n_t^2=n_0^2$ and
$$N_A=\frac{2n_0}{\sqrt3}=1.15\,n_0 .$$
Here $n_0=6.0\times10^{17}$ cm$^{-3}$, so $N_A\approx6.9\times10^{17}$ cm$^{-3}$. Acceptors amounting to 7% of the donors already spoil the half slope. For donors without traps the same algebra holds with $n$ in place of $n_t$; the threshold would be $8.8\times10^{12}$ cm$^{-3}$, less than one millionth of $N_D$. The comparison that matters is with the ionized donors, not with all donors.

## What a fit would report

When carriers scatter often near the contact, the electrode law to compare is mobility-limited Schottky emission,
$$J=eN_c\mu F\exp\left[-\frac{\phi-\beta_S\sqrt F}{kT}\right],$$
with electrode barrier $\phi$. In this common form it has the same factor $F$ as bulk drift. The form is approximate: solving drift and diffusion across the image barrier gives, at these fields, a current 0.35 times as large and a slope of $\ln(J/F)$ equal to $0.90\,\beta_S/kT$, and it lowers the false barrier found next by about 0.04 eV. Equating its current to $en\mu F$ gives the false barrier
$$\phi=kT\ln\frac{N_c}{n}+\beta_S\sqrt F=0.921+0.153=1.07\ \text{eV}.$$
For the example $n=\sqrt{KN_1}$, so
$$\frac{n}{N_c}=\frac12\exp\left[-\frac{E_D+E_T-\beta_{PF}\sqrt F}{2kT}\right].$$
Substitution cancels the field terms and leaves $\phi=(E_D+E_T)/2+kT\ln2$. The false barrier is the same at every field in this regime, as a real one would be.

Temperature does not expose it either. An Arrhenius plot of $n/N_c$ at 0.65 MV/cm has activation energy $(1.3+0.8-0.306)/2=0.897$ eV, which falls with field just as a Schottky barrier does. Against this form of the electrode law, and for $N_T=N_D$, the remaining difference is a prefactor of $1/2$. It is no larger than the uncertainty in the electrode law's own prefactor, and useful only if mobility and effective density are known to better than a factor of two.

The choice of plot does matter. Because $\ln F=2\ln\sqrt F$, plotting $\ln J$ instead of $\ln(J/F)$ adds $2/\sqrt F$ to the slope. In the example the result is 1.46 times $\beta_S/kT$. Since $\beta_S\propto\varepsilon^{-1/2}$, reading it as Schottky's slope would return a relative permittivity of $4/1.455^2=1.9$. Conversely, reading the half slope of $\ln(J/F)$ as the full Poole-Frenkel slope would return $4\times2^2=16$. A permittivity fitted to the slope thus depends on the assumed mechanism and compensation.

Thickness at fixed field is no discriminator while both laws apply, for both then depend on $F$ alone. Changing the cathode does discriminate, provided that the film and its defects stay the same and the comparison is made at fixed mean field and temperature. Adding acceptors is a second handle: in a neutral bulk it moves the slope from $\beta_S/kT$ towards $2\beta_S/kT$.

## The example beside real hafnia

The depths, densities and mobility are rough, round values for oxygen-deficient hafnia. The thickness is far from typical: ferroelectric memory capacitors are usually around 10 nm thick, and there the neutral-bulk assumption breaks, by the factor of 5600 found above for $n_c=10^{12}$ cm$^{-3}$. The cathode is also demanding. With only the bulk field at its surface, it can supply the bulk current over a barrier no higher than about 1.07 eV, whereas a clean metal contact to hafnia may have roughly 2 eV. At the same field, emission over 2 eV would be smaller than the example's current by $e^{-(2-1.07)/0.0345}$, about $10^{-12}$. Donors near such a cathode would empty, and their positive charge would raise the local field to several MV/cm before tunnelling could supply a comparable current. That is at or above the rough breakdown scale of a few MV/cm, so the example does not describe such a contact. The example's own fields lie below that scale, and the polarization is taken as uniform and saturated, so switching current is excluded.

Other corrections concern the escape itself, taken here for a band mass equal to the electron mass. Allowing emission in all directions multiplies the slope of $\ln K$ by 0.90 if the electron escapes without scattering. A mobility of 1 cm²/Vs, however, implies a mean free path below 0.1 nm. Escape is then diffusive, the factor is about 0.83, and a free-electron band is itself only a rough description. Thermally assisted tunnelling multiplies the slope by 1.05. In a neutral bulk the slope therefore stays within 10 to 20% of $\beta_S/kT$; the coincidence is not a precise identity of nature. The escape corrections also lower $K$ itself at 0.65 MV/cm, to 0.10 of the value used above for emission in all directions and to 0.029 for diffusive escape. Then $n_t/N_F$ falls from 5 to 1.7 and 0.9, and the 1 µm film is no longer near neutrality. Its drift current becomes 1.4 and 1.8 times the corresponding neutral value, and its slope between mean fields of 0.5 and 0.8 MV/cm becomes 0.80 and 0.68 of $\beta_S/kT$. The drift current remains independent of the cathode density, but with these escape laws the neutral-bulk slope requires a thicker film or denser ionized donors. Ionized donors are 12 nm apart, well beyond the 2.4 nm at which an electron escapes, so their wells hardly overlap. Heating is below 1 mW/cm². The permittivity is less certain: at a mobility of 1 cm²/Vs an electron takes roughly 0.3 to 1.6 ps (from $r^2/6D$ to $r^2/D$, with $r=2.4$ nm and $D=\mu kT$) to diffuse 2.4 nm, long enough for the lattice to respond at least in part. A larger $\varepsilon$ would reduce $\beta_S$ and $\beta_{PF}$ alike, keeping their ratio but changing the current and both slopes. It would also leave fewer donors ionized: $n_t/N_F$ falls to 1.5 for a relative permittivity of 8 and to 0.33 for 30, where the 1 µm film carries 3.7 times the neutral current and the neutral law no longer applies. The mass itself is a real uncertainty: with an attempt rate of $10^{13}$ s$^{-1}$, estimated hopping between traps is negligible at mass 1 but equals the band current at a mass of roughly 0.4 to 0.6, depending on the hop length and the treatment of the field. Direct tunnelling from a donor to a nearby trap is also left out. By estimate it outpaces emission into the band for a trap 3.5 nm away along the field at mass 0.4, and for one 2.6 nm away even at mass 1, although the electron may then return to the donor. At the trap density used, roughly half of the donors have such a faster trap even at mass 1. For masses of roughly 0.4 to 0.6 or less this model no longer describes the leakage; at mass 1, exchange with the band alone remains an assumption.

Finally, the steady state takes time. The charging scale $\varepsilon_sF/J$ is 0.17 s at 400 K. At 300 K and the same field the current falls to $1.1\times10^{-9}$ A/cm², and the scale grows to about 1550 s, or 26 minutes. The donors must also have time to emit. With the same attempt rate of $10^{13}$ s$^{-1}$, a single donor takes on average about 0.3 s at 400 K and 5000 s at 300 K. Only about 6% and 2% of the donors, respectively, need to be empty, so a neutral bulk starting from zero-field equilibrium comes within 10% of its steady ionization sooner, in roughly 0.03 s and 170 s. A room-temperature sweep that does not allow for these times can record charging as well as leakage, and its slope is then not a clean test of either steady-state law. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Temperature: 400 K
Thermal energy kT: 0.03447 eV
High-frequency relative permittivity: 4
Static relative permittivity: 30
Donor depth: 1.3 eV
Neutral-trap depth: 0.8 eV
Donor density: 1e+19 cm^-3
Neutral-trap density: 1e+19 cm^-3
Mobility: 1 cm^2/Vs
Band mass: 1 electron masses
Thick film: 1000 nm
Thin film: 10 nm
Field range and midpoint: 0.5, 0.8, 0.65 MV/cm
Schottky lowering at midpoint: 0.153 eV
Poole-Frenkel lowering at midpoint: 0.3059 eV
Band density Nc: 3.863e+19 cm^-3
Donor constant K at midpoint: 5.772e+06 cm^-3
Trap constant N1: 1.608e+09 cm^-3
Free density, donors only: 7.597e+12 cm^-3
Free density, donors and traps: 9.635e+07 cm^-3
Trapped density at midpoint: 5.652e+17 cm^-3
Neutrality scale, thick film: 1.078e+17 cm^-3
Neutrality scale, thin film: 1.078e+19 cm^-3
ln(J/F) slope / Schottky, donors only: 1
ln(J/F) slope / Schottky, with traps: 1
Acceptors in compensated case: 5e+18 cm^-3
ln(J/F) slope / Schottky, compensated: 1.971
Acceptors giving slope ratio 1.5 at midpoint: 6.942e+17 cm^-3
Activation energy of n/Nc at midpoint: 0.897 eV
Neutral-bulk current at midpoint: 1.003e-05 A/cm^2
False Schottky barrier: 1.074 eV
ln J slope / Schottky: 1.455
Permittivity misread from ln J: 1.89
Permittivity misread as full Poole-Frenkel: 16
Poisson slope / Schottky, uncompensated: 0.9629
Poisson slope / Schottky, compensated: 2.003
Thick film: Poisson / neutral current: 1.139
Thick film: current ratio, cathode density x100: 1
Thin film: current ratio, cathode density x100: 99.78
Thin film: current / neutral, cathode 1e12 cm^-3: 5575
3D emission: factor on donor-constant slope: 0.9
Tunnelling: factor on K at midpoint: 1.157
Tunnelling: factor on donor-constant slope: 1.05
Same tunnelling factor, band mass 0.4: 1.13
Hopping attempt rate: 1e+13 1/s
Hopping / band current: 1.304e-07
Band mass where hopping equals band current: 0.4316
Coulomb saddle distance: 2.353 nm
Ionized-donor spacing: 12.09 nm
Degeneracy n/Nc: 2.494e-12
Heating power: 0.0006522 W/cm^2
Dielectric settling time at 400 K: 0.1721 s
Neutral-bulk current at 300 K: 1.114e-09 A/cm^2
Dielectric settling time at 300 K: 1551 s
```
